# Predicting the 6H-SiC gap from a linear hexagonality model: a numerical check

```python
"""
Linear gap-versus-hexagonality model for SiC polytypes.

Result under test: a line through the gaps of 3C (h = 0) and 4H (h = 1/2)
predicts E(h) = (1 - 2h) E(3C) + 2h E(4H), so E(6H) = E(3C)/3 + 2 E(4H)/3.
h      fraction of bilayers whose two neighbours have equal lateral position
r      residual, experimental gap minus predicted gap
delta  largest rounding error of each two-figure experimental gap
w      largest change of r from rounding, delta (1 + |1 - 2h| + 2h)

A one-band ring of layers tests when linearity follows: hopping -t and site
energy D on hexagonal layers. Its lowest level shifts by h D - c D^2 / t,
up to third order, where c depends on the arrangement of the layers.
All energies are in eV. The experimental gaps are rough input values.
"""
from itertools import product
import numpy as np
from scipy.constants import physical_constants

stackings = {
    "3C": "ABC",
    "2H": "AB",
    "4H": "ABCB",
    "6H": "ABCACB",
    "12R": "ABCACABCBCAB",
}


def hexagonal_layers(stack):
    n = len(stack)
    return np.array([stack[i - 1] == stack[(i + 1) % n] for i in range(n)])


def shell_has_inversion(stack, i):
    """Build the 12 nearest like atoms in space and test inversion."""
    a1 = np.array([1.0, 0.0])
    a2 = np.array([0.5, np.sqrt(3) / 2])
    offset = {s: k * (a1 + a2) / 3 for k, s in enumerate("ABC")}
    shell = []
    for dz in (-1, 0, 1):
        other = stack[(i + dz) % len(stack)]
        for m, n in product(range(-3, 4), repeat=2):
            xy = offset[other] - offset[stack[i]] + m * a1 + n * a2
            vector = np.append(xy, dz * np.sqrt(2 / 3))
            if abs(np.linalg.norm(vector) - 1) < 1e-8:
                shell.append(vector)
    shell = np.array(shell)
    assert len(shell) == 12
    return all(
        np.min(np.linalg.norm(shell + v, axis=1)) < 1e-8 for v in shell
    )


# Hexagonality: letter counting against neighbour geometry.
h = {}
for name, stack in stackings.items():
    flags = hexagonal_layers(stack)
    geometry = [not shell_has_inversion(stack, i) for i in range(len(stack))]
    assert list(flags) == geometry
    h[name] = flags.mean()
for name, value in {"3C": 0, "2H": 1, "4H": 1/2, "6H": 1/3, "12R": 1/2}.items():
    assert abs(h[name] - value) < 1e-14

# Rough low-temperature excitonic gaps, two figures each.
gap = {"3C": 2.4, "4H": 3.3, "6H": 3.0, "2H": 3.3}
delta = 0.05


def solve_line(e3c, e4h):
    matrix = np.array([[1.0, h["3C"]], [1.0, h["4H"]]])
    return np.linalg.solve(matrix, np.array([e3c, e4h]))


def clean(value):
    """Remove floating-point noise and a negative zero before printing."""
    return round(float(value), 12) + 0.0


intercept, slope = solve_line(gap["3C"], gap["4H"])
prediction, residual, width = {}, {}, {}
for name in ("6H", "2H"):
    x = h[name]
    prediction[name] = (1 - 2 * x) * gap["3C"] + 2 * x * gap["4H"]
    assert abs(prediction[name] - (intercept + slope * x)) < 1e-12
    residual[name] = gap[name] - prediction[name]
    width[name] = delta * (1 + abs(1 - 2 * x) + 2 * x)
    # Refit the line at every corner of the box of rounding errors.
    changes = []
    for s3, s4, st in product((-1, 1), repeat=3):
        a, b = solve_line(gap["3C"] + s3 * delta, gap["4H"] + s4 * delta)
        shifted = gap[name] + st * delta - (a + b * x)
        changes.append(abs(shifted - residual[name]))
    assert abs(max(changes) - width[name]) < 1e-12

assert abs(prediction["6H"] - (gap["3C"] + 2 * gap["4H"]) / 3) < 1e-12
assert abs(residual["6H"]) <= width["6H"]   # unresolved by these data
assert abs(residual["2H"]) > width["2H"]    # failure beyond rounding


def edge_shift(name, site_energy, hopping=1.0):
    """Lowest level of a 12-layer ring relative to the uniform ring."""
    stack = stackings[name] * (12 // len(stackings[name]))
    ring = np.diag(site_energy * hexagonal_layers(stack).astype(float))
    for i in range(12):
        j = (i + 1) % 12
        ring[i, j] -= hopping
        ring[j, i] -= hopping
    return np.linalg.eigvalsh(ring)[0] + 2 * hopping


# First and second order from diagonalization, by central differences.
second_order = {"3C": 0, "2H": 0, "4H": 1/16, "6H": 2/27, "12R": 1/8}
step = 1e-3
measured_c = {}
for name in stackings:
    plus, minus = edge_shift(name, step), edge_shift(name, -step)
    first = (plus - minus) / (2 * step)
    measured_c[name] = -(plus + minus) / (2 * step**2)
    # Tolerances cover the next odd or even order and rounding noise.
    assert abs(first - h[name]) < 1e-5
    assert abs(measured_c[name] - second_order[name]) < 1e-5
chain_coefficient = -measured_c["6H"] + 2 * measured_c["4H"] / 3
assert abs(chain_coefficient + 7 / 216) < 1e-5

t, D = 1.0, 0.2
shift = {name: edge_shift(name, D, t) for name in stackings}
chain_prediction = 2 * shift["4H"] / 3
chain_residual = shift["6H"] - chain_prediction
hartree = physical_constants["Hartree energy in eV"][0]

print("SiC, rough experimental gaps as input")
for name in ("3C", "4H", "6H", "2H"):
    print(f"{name}: hexagonality {h[name]:.4f}, rough gap {gap[name]:.1f} eV")
print(f"largest rounding error of each gap: {delta:.2f} eV")
print(f"line intercept: {intercept:.1f} eV")
print(f"line slope: {slope:.1f} eV per unit hexagonality")
for name in ("6H", "2H"):
    print(f"{name} predicted gap: {prediction[name]:.1f} eV")
    print(f"{name} experiment minus prediction: {clean(residual[name]):.2f} eV")
    print(f"{name} rounding bound on residual: {width[name]:.2f} eV")
print(f"6H predicted gap: {prediction['6H'] / hartree:.2f} hartree")
print("Layer chain, round model parameters not fitted to SiC")
print(f"hopping t: {t:.1f} eV; hexagonal site energy D: {D:.1f} eV")
for name in ("4H", "6H", "12R", "2H"):
    print(f"{name} chain: first-order shift {h[name] * D:.5f} eV")
    print(f"{name} chain: diagonalized shift {shift[name]:.5f} eV")
    print(f"{name} chain: second-order coefficient c {measured_c[name]:.4f}")
print(f"6H chain shift interpolated from 3C and 4H: {chain_prediction:.5f} eV")
print(f"6H chain actual minus interpolated: {chain_residual:.5f} eV")
print(f"second-order estimate of that residual: {-7*D**2/(216*t):.5f} eV")
print("all tests passed")
```

Running it gives:

```
SiC, rough experimental gaps as input
3C: hexagonality 0.0000, rough gap 2.4 eV
4H: hexagonality 0.5000, rough gap 3.3 eV
6H: hexagonality 0.3333, rough gap 3.0 eV
2H: hexagonality 1.0000, rough gap 3.3 eV
largest rounding error of each gap: 0.05 eV
line intercept: 2.4 eV
line slope: 1.8 eV per unit hexagonality
6H predicted gap: 3.0 eV
6H experiment minus prediction: 0.00 eV
6H rounding bound on residual: 0.10 eV
2H predicted gap: 4.2 eV
2H experiment minus prediction: -0.90 eV
2H rounding bound on residual: 0.20 eV
6H predicted gap: 0.11 hartree
Layer chain, round model parameters not fitted to SiC
hopping t: 1.0 eV; hexagonal site energy D: 0.2 eV
4H chain: first-order shift 0.10000 eV
4H chain: diagonalized shift 0.09750 eV
4H chain: second-order coefficient c 0.0625
6H chain: first-order shift 0.06667 eV
6H chain: diagonalized shift 0.06377 eV
6H chain: second-order coefficient c 0.0741
12R chain: first-order shift 0.10000 eV
12R chain: diagonalized shift 0.09501 eV
12R chain: second-order coefficient c 0.1250
2H chain: first-order shift 0.20000 eV
2H chain: diagonalized shift 0.20000 eV
2H chain: second-order coefficient c 0.0000
6H chain shift interpolated from 3C and 4H: 0.06500 eV
6H chain actual minus interpolated: -0.00123 eV
second-order estimate of that residual: -0.00130 eV
all tests passed
```
